# Why the Casimir mean free path of a diffuse circular wire is its diameter: a program that tests the result

```python
# RESULT UNDER TEST: a long circular wire with fully diffuse walls and no
# interior scattering has kappa = (1/3) sum_j C_j v_j Lambda with Lambda = D.
# D: diameter; C_j, v_j: heat capacity per volume and speed of phonon branch j;
# Lambda: section-averaged effective mean free path. Isotropic ray phonons.
# Geometry is computed in units of D (radius 0.5); the example is in SI.
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.linalg import solve_toeplitz
from scipy.optimize import minimize_scalar
from scipy.special import ellipe

kB, hbar = const.k, const.hbar
rng = np.random.default_rng(12345)


def gauss(a, b, n):
    x, w = np.polynomial.legendre.leggauss(n)
    return 0.5 * (b - a) * x + 0.5 * (a + b), 0.5 * (b - a) * w


def ray_to_wall(x, y, ux, uy):
    """In-plane distance from (x, y) to the circle along unit (ux, uy)."""
    b = x * ux + y * uy
    return -b + np.sqrt(np.maximum(b * b + 0.25 - x * x - y * y, 0))


# --- Local and averaged mean free path from the solid-angle integral ---
theta, w_theta = gauss(0, np.pi, 40)
n_phi = 2000
phi = (np.arange(n_phi) + 0.5) * 2 * np.pi / n_phi


def local_mfp(r):
    flat = ray_to_wall(r, 0.0, np.cos(phi), np.sin(phi))
    s = flat[None, :] / np.sin(theta)[:, None]
    weight = (w_theta * np.sin(theta) * np.cos(theta)**2)[:, None]
    return 3 / (4 * np.pi) * np.sum(weight * s) * 2 * np.pi / n_phi


for r in (0.0, 0.2, 0.4, 0.5):
    assert abs(local_mfp(r) - 0.75 * ellipe((2 * r)**2)) < 1e-4
radii, w_radii = gauss(0, 0.5, 40)
mean_mfp = sum(w * 8 * r * local_mfp(r) for r, w in zip(radii, w_radii))
assert abs(mean_mfp - 1) < 1e-4

# --- Random walk between wall hits, emission by the cosine law ---
alpha, w_alpha = gauss(-np.pi / 2, np.pi / 2, 60)
flight = (ray_to_wall(0.5, 0.0, -np.cos(alpha), np.sin(alpha))[None, :]
          / np.sin(theta)[:, None])
emission = (w_theta * np.sin(theta)**2)[:, None] * (w_alpha * np.cos(alpha))
emission = emission / np.pi
mean_flight = np.sum(emission * flight)
mean_dz2 = np.sum(emission * (flight * np.cos(theta)[:, None])**2)
walk_mfp = 3 * mean_dz2 / (2 * mean_flight)
assert abs(np.sum(emission) - 1) < 1e-8
assert abs(mean_flight - 1) < 1e-6 and abs(mean_dz2 - 2 / 3) < 1e-6
assert abs(walk_mfp - 1) < 1e-6

# --- Square wire of unit side: Lambda differs from the mean flight 4A/P ---
g, wg = gauss(0, 1, 30)
sx, sy = np.meshgrid(g, g)
area_weight = np.outer(wg, wg)
square_mfp = 0.0
n_dir = 720
for a in (np.arange(n_dir) + 0.5) * 2 * np.pi / n_dir:
    ux, uy = np.cos(a), np.sin(a)
    dist_x = (1 - sx) / ux if ux > 0 else -sx / ux
    dist_y = (1 - sy) / uy if uy > 0 else -sy / uy
    square_mfp += 3 / 8 * np.sum(area_weight * np.minimum(dist_x, dist_y))
square_mfp *= 2 * np.pi / n_dir
square_formula = 3 / 8 * (4 * np.log(1 + 2**0.5) + 4 * (1 - 2**0.5) / 3)
assert abs(square_mfp - square_formula) < 1e-3


# --- Finite wire between black reservoirs, wall temperature unknown ---
# The wall grid raises Lambda_app/D slightly: by about 0.001 for cells of 0.1 D
# (L/D = 200 and the worked example), by about 0.0003 for 0.05 D (L/D = 50).
def beyond(x):
    """Chance that a wall-emitted phonon lands further than x on one side."""
    return (x * x + 0.5) / np.sqrt(x * x + 1) - x


n_mc = 400000
disk_r = np.sqrt(rng.random(n_mc))
disk_a = 2 * np.pi * rng.random(n_mc)
tang, axial = disk_r * np.cos(disk_a), disk_r * np.sin(disk_a)
normal = np.sqrt(1 - disk_r**2)
landing = axial * normal / (normal**2 + tang**2)
for x in (0.1, 0.5, 1.5):
    assert abs(np.mean(landing > x) - beyond(x)) < 4e-3  # sampling noise


def finite_wire(length):
    n = max(400, int(10 * length))
    if length <= 50:
        n = max(n, int(20 * length))
    h = length / n
    x = (np.arange(n) + 0.5) * h
    d = np.arange(n) * h
    kernel = np.empty(n)
    kernel[0] = 1 - 2 * beyond(h / 2)
    kernel[1:] = beyond(d[1:] - h / 2) - beyond(d[1:] + h / 2)
    column = -kernel
    column[0] += 1
    wall_t = solve_toeplitz(column, beyond(x))
    direct = 1 + 2 * length**2 - 2 * length * np.sqrt(1 + length**2)
    transmission = direct + 4 * h * np.sum(wall_t * beyond(length - x))
    return transmission, 0.75 * transmission * length, x, wall_t


finite = {q: finite_wire(q) for q in (10, 50, 200)}
deficit = [1 - finite[q][1] for q in (10, 50, 200)]
assert deficit[0] > 2 * deficit[1] > 4 * deficit[2] > 0
assert deficit[2] < 0.03
xw, tw = finite[200][2:]
middle = (xw > 50) & (xw < 150)
line = np.polyfit(xw[middle], tw[middle], 1)
nonlinearity = np.max(np.abs(tw[middle] - np.polyval(line, xw[middle])))
assert nonlinearity < 1e-3


# --- Interior free path b and rough-wall specularity, both in one average ---
def chord_mfp(b, k_eta):
    b = np.atleast_1d(b)[:, None, None]
    k_eta = np.atleast_1d(k_eta)[:, None, None]
    t, wt = gauss(0, 1, 100)
    th, wth = np.pi / 2 * t**2, np.pi * t * wt
    psi, wpsi = gauss(0, np.pi / 2, 40)
    sin_t = np.sin(th)[None, :, None]
    chord = np.cos(psi)[None, None, :]
    exponent = 4 * (k_eta * sin_t * chord)**2
    p, diffuse = np.exp(-exponent), -np.expm1(-exponent)
    y = chord / (b * sin_t)
    lost = -np.expm1(-y)
    gain = chord * b * (1 - diffuse * lost / (y * (diffuse + p * lost)))
    weight = ((wth * np.sin(th) * np.cos(th)**2)[None, :, None]
              * (0.5 * wpsi * np.cos(psi))[None, None, :])
    return 24 / np.pi * np.sum(weight * gain, axis=(1, 2))


def traced_mfp(b, k_eta, n):
    """Explicit ray tracing back to the last randomizing event."""
    r, a = 0.5 * np.sqrt(rng.random(n)), 2 * np.pi * rng.random(n)
    pos = np.stack([r * np.cos(a), r * np.sin(a)], axis=1)
    a = 2 * np.pi * rng.random(n)
    u = np.stack([np.cos(a), np.sin(a)], axis=1)
    mu = 2 * rng.random(n) - 1
    sin_t = np.sqrt(1 - mu**2)
    free = rng.exponential(b, n)
    path = np.zeros(n)
    alive = np.arange(n)
    while alive.size:
        q, v = pos[alive], u[alive]
        flat = ray_to_wall(q[:, 0], q[:, 1], v[:, 0], v[:, 1])
        dist = flat / sin_t[alive]
        step = np.minimum(dist, free[alive])
        path[alive] += step
        free[alive] -= step
        q = q + flat[:, None] * v
        nrm = q / np.linalg.norm(q, axis=1)[:, None]
        vn = np.sum(v * nrm, axis=1)
        p = np.exp(-4 * (k_eta * sin_t[alive] * vn)**2)
        go_on = (step == dist) & (rng.random(alive.size) < p)
        pos[alive] = 0.5 * nrm
        u[alive] = v - 2 * vn[:, None] * nrm
        alive = alive[go_on]
    return np.mean(3 * mu**2 * path)


for b_test, rough_test in ((1.0, 0.8), (0.5, 1e6)):
    traced = traced_mfp(b_test, rough_test, n_mc)
    assert abs(traced - chord_mfp(b_test, rough_test)[0]) < 0.012
assert abs(chord_mfp(1e6, 1e9)[0] - 1) < 1e-3

# --- Worked example: silicon nanowire, rough typical parameters ---
D, length, eta, T = 100e-9, 5e-6, 3e-9, 25.0
v_long, v_trans = 9000.0, 5400.0
branches = ((v_long, 1), (v_trans, 2))


def branch_heat_capacity(v, temp):
    return 2 * np.pi**2 * kB**4 * temp**3 / (15 * hbar**3 * v**3)


def energy_density(v, temp):
    def integrand(w):
        omega = w * 1e12
        return omega**3 / np.expm1(hbar * omega / (kB * temp)) * 1e-36
    top = 60 * kB * temp / hbar / 1e12
    value = quad(integrand, 1e-9, top, epsabs=0, epsrel=1e-11, limit=200)[0]
    return hbar * value * 1e48 / (2 * np.pi**2 * v**3)


for v, _ in branches:
    numeric = (energy_density(v, T + 0.05) - energy_density(v, T - 0.05)) / 0.1
    assert abs(numeric / branch_heat_capacity(v, T) - 1) < 1e-4
C_long = branch_heat_capacity(v_long, T)
C_trans = 2 * branch_heat_capacity(v_trans, T)
kappa_long = C_long * v_long * D / 3
kappa_trans = C_trans * v_trans * D / 3
kappa = kappa_long + kappa_trans
area = np.pi * D**2 / 4
heat = kappa * area / length
trans_50, finite_ratio = finite_wire(length / D)[:2]

# Interior scattering: point defects A w^4, anharmonic B w^2 T exp(-T0/T)
# The cutoff counts every atom, so optical modes enter as fast linear acoustic
# ones. This makes the 300 K value rough: one set of acoustic modes per two-atom
# cell would give Lambda/D of about 0.42 with the same rates.
A_iso, B_anh, T0 = 1.3e-45, 1.5e-19, 140.0
atom_density = 5.0e28
q_max = (6 * np.pi**2 * atom_density)**(1 / 3)


def spectral_mfp(temp, rough, end_limit):
    total = norm = 0.0
    for v, count in branches:
        x, wx = gauss(0, min(30.0, hbar * v * q_max / (kB * temp)), 60)
        omega = x * kB * temp / hbar
        rate = A_iso * omega**4 + B_anh * omega**2 * temp * np.exp(-T0 / temp)
        if end_limit:
            rate = rate + v / length
        b = np.minimum(v / rate / D, 1e7)
        k_eta = omega / v * eta if rough else np.full_like(x, 1e9)
        weight = count / v**2 * wx * x**4 * np.exp(x) / np.expm1(x)**2
        total += np.sum(weight * chord_mfp(b, k_eta))
        norm += np.sum(weight)
    return total / norm


interior_cold = spectral_mfp(T, False, False)
interior_room = spectral_mfp(300.0, False, False)
grazing_ratio = spectral_mfp(T, True, True) / spectral_mfp(T, False, True)
assert 0.97 < interior_cold < 1.001 and interior_room < 0.8
assert grazing_ratio > 1

# Bending of the transverse branches: w = w_top sin(q v_trans / w_top)
f_top = 4.5e12
x_top = hbar * 2 * np.pi * f_top / (kB * T)


def spectrum(x):
    return x**4 * np.exp(-x) / np.expm1(-x)**2


linear_sum = quad(spectrum, 1e-9, 80)[0]
bent_sum = quad(lambda x: spectrum(x) * (np.arcsin(x / x_top) * x_top / x)**2,
                1e-9, x_top)[0]
bending_ratio = (kappa_long + kappa_trans * bent_sum / linear_sum) / kappa

# Elastic anisotropy: group velocity is no longer along the wave vector
density = 2330.0


def modes(n, c11, c12, c44):
    extra = c11 - c12 - 2 * c44
    m = (c12 + c44) * n[:, :, None] * n[:, None, :]
    for i in range(3):
        m[:, i, i] += c44 * np.sum(n**2, axis=1) + extra * n[:, i]**2
    val, vec = np.linalg.eigh(m / density)
    c = np.sqrt(val)
    e = np.swapaxes(vec, 1, 2)
    en = np.sum(e * n[:, None, :], axis=2)[:, :, None]
    nn = n[:, None, :]
    group = (c12 + c44) * e * en + c44 * nn + extra * e**2 * nn
    return c, group / (density * c[:, :, None])


def crystal_mfp(axis, side, elastic, n_t):
    axis = np.array(axis) / np.linalg.norm(axis)
    side = np.array(side) / np.linalg.norm(side)
    third = np.cross(axis, side)
    th = (np.arange(n_t) + 0.5) * np.pi / 2 / n_t
    ph = (np.arange(2 * n_t) + 0.5) * np.pi / n_t
    th, ph = [q.ravel() for q in np.meshgrid(th, ph, indexing="ij")]
    n = (np.cos(th)[:, None] * axis
         + np.sin(th)[:, None] * (np.cos(ph)[:, None] * side
                                  + np.sin(ph)[:, None] * third))
    c, group = modes(n, *elastic)
    vz = group @ axis
    speed = np.linalg.norm(group, axis=2)
    across = np.sqrt((group @ side)**2 + (group @ third)**2)
    weight = np.sin(th)[:, None] / c**3
    flow = 4 / (3 * np.pi) * np.sum(weight * vz**2 / across)
    return flow / (np.sum(weight * speed) / 3)


silicon = (166e9, 64e9, 80e9)
n0 = np.array([[0.3, 0.5, 0.8]])
group0 = modes(n0, *silicon)[1][0]
for i in range(3):
    dn = np.zeros((1, 3))
    dn[0, i] = 1e-5
    slope = (modes(n0 + dn, *silicon)[0] - modes(n0 - dn, *silicon)[0]) / 2e-5
    assert np.allclose(slope[0], group0[:, i], atol=0.1)
isotropic = crystal_mfp((0, 0, 1), (1, 0, 0), (160e9, 60e9, 50e9), 100)
assert abs(isotropic - 1) < 0.01
aniso = []
for axis, side in (((0, 0, 1), (1, 0, 0)), ((1, 1, 0), (1, -1, 0))):
    coarse = crystal_mfp(axis, side, silicon, 110)
    fine = crystal_mfp(axis, side, silicon, 180)
    assert abs(coarse / fine - 1) < 0.03  # integrable focusing singularities
    aniso.append(fine)

x_peak = minimize_scalar(lambda x: -spectrum(x), bounds=(1, 8),
                         method="bounded").x
wavelength = 2 * np.pi * hbar * v_trans / (x_peak * kB * T)

print(f"Lambda/D, solid-angle integral: {mean_mfp:.5f}")
print(f"Lambda/D, wall-to-wall random walk: {walk_mfp:.5f}")
print(f"local Lambda/D on the axis: {local_mfp(0.0):.4f}")
print(f"local Lambda/D at the wall: {local_mfp(0.5):.4f}")
print(f"mean flight / D: {mean_flight:.5f}")
print(f"mean square axial step / D^2: {mean_dz2:.5f}")
print(f"square wire, Lambda/side: {square_mfp:.4f}")
for q in (10, 50, 200):
    print(f"L/D = {q}: W = {finite[q][0]:.5f}, Lambda_app/D = {finite[q][1]:.4f}")
print(f"L/D = 200, middle half, max deviation from line: {nonlinearity:.1e}")
print(f"diameter: {D*1e9:.0f} nm")
print(f"length: {length*1e6:.0f} um")
print(f"rms roughness: {eta*1e9:.0f} nm")
print(f"temperature: {T:.0f} K")
print(f"longitudinal speed (rough): {v_long:.0f} m/s")
print(f"transverse speed (rough): {v_trans:.0f} m/s")
print(f"linear-branch heat capacity, longitudinal: {C_long:.1f} J/(m^3 K)")
print(f"linear-branch heat capacity, two transverse: {C_trans:.1f} J/(m^3 K)")
print(f"kappa, longitudinal: {kappa_long:.4f} W/(m K)")
print(f"kappa, two transverse: {kappa_trans:.4f} W/(m K)")
print(f"kappa, total at Lambda = D: {kappa:.4f} W/(m K)")
print(f"cross-section: {area*1e18:.0f} nm^2")
print(f"heat current for 1 K, long-wire law: {heat*1e9:.3f} nW")
print(f"finite length, transmission W: {trans_50:.5f}")
print(f"finite length, kappa factor: {finite_ratio:.4f}")
print(f"finite length, heat current for 1 K: {heat*finite_ratio*1e9:.3f} nW")
print(f"point-defect coefficient (rough): {A_iso:.1e} s^3")
print(f"anharmonic coefficient (rough): {B_anh:.1e} s/K")
print(f"anharmonic temperature T0 (rough): {T0:.0f} K")
print(f"atom density for spectral cutoff (rough): {atom_density:.1e} m^-3")
print(f"interior scattering at 25 K, Lambda/D: {interior_cold:.4f}")
print(f"interior scattering at 300 K, Lambda/D (rough): {interior_room:.3f}")
print(f"grazing specularity, kappa factor (rough): {grazing_ratio:.2f}")
print(f"transverse top frequency (rough): {f_top/1e12:.1f} THz")
print(f"bent transverse branches, kappa factor (rough): {bending_ratio:.3f}")
print("elastic c11, c12, c44 (rough): "
      + ", ".join(f"{c/1e9:.0f}" for c in silicon) + " GPa")
print(f"mass density (rough): {density:.0f} kg/m^3")
print(f"anisotropic crystal, [001] axis, Lambda/D: {aniso[0]:.2f}")
print(f"anisotropic crystal, [110] axis, Lambda/D: {aniso[1]:.2f}")
print(f"peak of heat spectrum, hbar omega/(kB T): {x_peak:.3f}")
print(f"transverse wavelength at that peak: {wavelength*1e9:.2f} nm")
print(f"wavelength / diameter: {wavelength/D:.4f}")
print("verified")
```

Output:

```
Lambda/D, solid-angle integral: 1.00000
Lambda/D, wall-to-wall random walk: 1.00000
local Lambda/D on the axis: 1.1781
local Lambda/D at the wall: 0.7500
mean flight / D: 1.00000
mean square axial step / D^2: 0.66667
square wire, Lambda/side: 1.1150
L/D = 10: W = 0.10933, Lambda_app/D = 0.8200
L/D = 50: W = 0.02528, Lambda_app/D = 0.9482
L/D = 200: W = 0.00657, Lambda_app/D = 0.9852
L/D = 200, middle half, max deviation from line: 3.7e-05
diameter: 100 nm
length: 5 um
rms roughness: 3 nm
temperature: 25 K
longitudinal speed (rough): 9000 m/s
transverse speed (rough): 5400 m/s
linear-branch heat capacity, longitudinal: 873.8 J/(m^3 K)
linear-branch heat capacity, two transverse: 8091.2 J/(m^3 K)
kappa, longitudinal: 0.2622 W/(m K)
kappa, two transverse: 1.4564 W/(m K)
kappa, total at Lambda = D: 1.7186 W/(m K)
cross-section: 7854 nm^2
heat current for 1 K, long-wire law: 2.700 nW
finite length, transmission W: 0.02531
finite length, kappa factor: 0.9490
finite length, heat current for 1 K: 2.562 nW
point-defect coefficient (rough): 1.3e-45 s^3
anharmonic coefficient (rough): 1.5e-19 s/K
anharmonic temperature T0 (rough): 140 K
atom density for spectral cutoff (rough): 5.0e+28 m^-3
interior scattering at 25 K, Lambda/D: 0.9917
interior scattering at 300 K, Lambda/D (rough): 0.325
grazing specularity, kappa factor (rough): 1.32
transverse top frequency (rough): 4.5 THz
bent transverse branches, kappa factor (rough): 1.070
elastic c11, c12, c44 (rough): 166, 64, 80 GPa
mass density (rough): 2330 kg/m^3
anisotropic crystal, [001] axis, Lambda/D: 1.66
anisotropic crystal, [110] axis, Lambda/D: 1.16
peak of heat spectrum, hbar omega/(kB T): 3.830
transverse wavelength at that peak: 2.71 nm
wavelength / diameter: 0.0271
verified
```
